# Why nitrogen narrows the gap of d0 tantalum oxides from below

## A narrowing larger on one side than in total

In a two-level model of a tantalum oxide, replacing oxygen by nitrogen reduces the gap from 3.93 to 2.51 eV, a narrowing of 1.42 eV. The valence edge rises by 1.46 eV, more than the whole narrowing. The conduction edge also rises, by 0.04 eV, and so works slightly against it. Why is the division so uneven?

The model has one anion 2p level $E_p$ and one tantalum 5d level $E_d$, coupled by a real energy $V$. Their separation is $D=E_d-E_p>0$. In a d0 compound the formal Ta$^{5+}$ ion has no 5d electrons, so the lower mixed level is full and the upper one empty. They represent the valence edge $E_v$ and the conduction edge $E_c$. This is a one-electron picture without excitonic effects, and all energies share one reference.

The inputs are $D=3.8$ eV and $V=0.5$ eV. Nitrogen raises $E_p$ by $a=1.5$ eV, while $E_d$ and $V$ are at first held fixed.

## First contribution: the shallower nitrogen 2p level

Going from a nitrogen atom to an oxygen atom adds one proton and one 2p electron. For an electron already in the 2p shell, the proton adds attraction and the new electron adds repulsion. Keep the orbitals frozen, average the charge over angles, and neglect exchange. In atomic units the two energies are

$$
\left\langle \frac1{r_1}\right\rangle
\quad\text{and}\quad
\left\langle \frac1{\max(r_1,r_2)}\right\rangle .
$$

The second is smaller, because $\max(r_1,r_2)$ exceeds $r_1$ whenever the new electron is farther out. The new electron therefore screens the new proton incompletely, and the oxygen level lies deeper.

A simple 2p orbital shows how incomplete this screening is when the orbitals are frozen. With the length unit set by its exponent, its radial density is $\rho(r)=\tfrac43r^4e^{-2r}$. Using $\int_0^\infty r^ne^{-cr}dr=n!/c^{n+1}$, the attraction is $\tfrac43\cdot 3!/2^4=\tfrac12$. The charge inside radius $r$ is

$$
Q(r)=1-e^{-2r}\left(1+2r+2r^2+\tfrac43r^3+\tfrac23r^4\right).
$$

The cases $r_2<r_1$ and $r_1<r_2$ contribute equally to the repulsion, so

$$
J=2\int_0^\infty \frac{\rho(r)Q(r)}{r}\,dr=\frac{93}{256}.
$$

The screened fraction is $(93/256)/(1/2)=0.727$. About 27% of the added attraction survives. Freezing the orbitals overstates the size. With a realistic nitrogen 2p orbital the frozen shift is about 8 eV, whereas a spherically averaged local-density calculation with relaxed orbitals puts the oxygen 2p level only about 2 eV deeper, some 8% of the added attraction.

This argument gives the sign for atomic levels averaged over the states of the 2p shell. It does not order the first ionization energies, where exchange and the angular part of the repulsion, both left out here, together make nitrogen's the larger. Nor does it give the value of $a$ in a crystal. There the ions carry different charges and the surrounding ions shift the levels, so $a$ remains an input.

## Second contribution: how mixing divides the shift

The two energies satisfy

$$
(E_p-E)(E_d-E)-V^2=0 .
$$

Expanding gives $E^2-(E_p+E_d)E+E_pE_d-V^2=0$. Since $(E_p+E_d)^2-4E_pE_d=D^2$, the solutions are

$$
E_{v,c}=\frac{E_p+E_d}{2}\mp\frac G2,
\qquad G=\sqrt{D^2+4V^2}.
$$

The upper sign belongs to $E_v$, and $G$ is the gap.

Now raise $E_p$ slightly at fixed $E_d$ and $V$. Then $dD/dE_p=-1$ and $dG/dE_p=-D/G$, so

$$
\frac{dE_v}{dE_p}=\frac12\left(1+\frac DG\right),
\qquad
\frac{dE_c}{dE_p}=\frac12\left(1-\frac DG\right).
$$

These slopes are the p weights of the two states. For a normalized state, the first-order energy change is the expectation value of the change in the Hamiltonian. Here that change acts on the p component alone, so it equals the p weight times $dE_p$. The valence state is mostly p and follows the anion level. The conduction state contains a little p and follows it weakly, in the same direction.

In the example the valence p weight falls from 0.984 to 0.959 as the levels approach. Its average along the path is $1.461/1.5=0.974$, which is the share of $a$ taken by the valence edge.

Two limits show what controls this share. For $V\ll D-a$, the square root gives $G\simeq D+2V^2/D$, and the conduction edge lies at about $E_d+V^2/D$. Its rise is then

$$
\Delta E_c\simeq V^2\left(\frac1{D-a}-\frac1D\right),
$$

or $0.25\,(1/2.3-1/3.8)=0.043$ eV, close to the full 0.039 eV. In the opposite limit, $V\gg D$, both slopes approach one half. The edges then rise together and the gap hardly changes. As long as $E_d$ and $V$ stay fixed during the replacement, weaker mixing at the edges makes the division more uneven.

## Allowing the d level and the coupling to change

Let $E_d$ change by $b$, positive upward, and let $V$ become $V'$. The new gap is

$$
G'=\sqrt{(D-a+b)^2+4V'^2},
$$

and the narrowing is $N=G-G'$. The sum of the two energies is always $E_p+E_d$, whatever the coupling. Hence

$$
\Delta E_v+\Delta E_c=a+b .
$$

The difference of the shifts is the loss of gap:

$$
\Delta E_v-\Delta E_c=N .
$$

Adding and subtracting these equations gives

$$
\Delta E_v=\frac{a+b+N}{2},\qquad
\Delta E_c=\frac{a+b-N}{2}.
$$

For the basic example,

$$
G=\sqrt{3.8^2+4(0.5)^2}=3.929\ \text{eV},\qquad
G'=\sqrt{2.3^2+4(0.5)^2}=2.508\ \text{eV}.
$$

With $N=1.421$ eV and $b=0$, the shifts are 1.46 and 0.04 eV.

The valence side contributes $\Delta E_v$ to the narrowing and the conduction side contributes $-\Delta E_c$. Their difference is $a+b$. When the gap narrows, the valence side therefore dominates if and only if $a+b>0$: the p level must rise by more than the d level falls.

The gap alone cannot reveal this. Leave $E_p$ unchanged and lower $E_d$ by 1.5 eV instead. The separation is again 2.3 eV and the gap again 2.51 eV, but now the conduction edge falls by 1.46 eV and the valence edge by 0.04 eV. Identifying the moving edge requires a common energy reference.

## Stronger covalency opposes the narrowing

A shallower p level may also couple more strongly to the metal. For $b=0$, narrowing requires $G'^2<G^2$, or

$$
(D-a)^2+4V'^2<D^2+4V^2 .
$$

Expanding the square and cancelling $D^2$ leaves

$$
V'^2<V^2+\frac{a(2D-a)}4 .
$$

The right side is $0.25+1.5(6.1)/4=2.54$ eV$^2$, so the narrowing vanishes at $V'=1.59$ eV, about three times the original coupling. A 20% increase, to 0.6 eV, has a modest effect: the valence edge rises by 1.42 eV and the conduction edge by 0.08 eV.

## How the edges can mix weakly

Strong bonding inside the bands does not imply strong mixing at their edges. Consider a periodic square lattice with a d$_{xy}$ orbital on each metal and one p orbital, perpendicular to the bond, on each bridging anion. The d lobes have opposite signs on the two sides of an anion, so its couplings to its two metals are $+h$ and $-h$.

Give every d orbital the same amplitude. The two contributions at each anion cancel, and this uniform state has energy $E_d$. The cancellation occurs anion by anion, so it survives any arrangement of O and N, even if their values of $h$ differ, provided every metal keeps the same $E_d$.

This state is also the conduction edge. Let there be $M$ metals and $2M$ anions, with all pure-p energies below $E_d$. By the min-max principle, the $2M$ trial states made of p orbitals place the lowest $2M$ levels below $E_d$. The $M$-dimensional d space, where every energy is $E_d$, places the remaining levels at or above $E_d$. The uniform state reaches that bound.

If anions sit off-centre, the couplings become $h(1+e)$ and $-h(1-e)$. The uniform d state then leaves $2eh$ at each anion. Each cell has two anions, whose normalized sum couples with

$$
V=\sqrt2\,(2eh)=2\sqrt2\,eh .
$$

For $h=1$ eV and $e=0.177$ this gives the example's 0.5 eV. The edge coupling can thus be half the bond coupling, or zero for centred anions on straight bridges. Bending also breaks the cancellation. If neighbouring metal units rotate oppositely by $\theta$ at equal bond lengths, the bridge angle is $180^\circ-2\theta$ and $V=2\sqrt2\,h\sin\theta$, or 0.73 eV at $150^\circ$. This lattice is an idealization: in the common form of TaON each anion has three or four Ta neighbours, so the lattice shows one way the edge coupling can be small but does not fix $V$ for the real compounds. Inside the bands the coupling can be much larger. If the d amplitudes change sign from cell to cell in both directions, the two contributions at each anion add to a magnitude of $2h$, and the coupling becomes $2\sqrt2\,h=2.83$ eV.

The lattice also has p-p hopping of magnitude $t=0.1$ eV, positive when the two components of the displacement have equal signs and negative otherwise. Let the amplitudes change sign from cell to cell in both directions, with opposite amplitudes on the two anions of a cell. Their couplings to each metal cancel, while all four p-p terms add to $+4t$. No p state can lie higher, so the valence top is $E_p+4t$. Full replacement raises it by the whole $a$.

Diagonalizing a lattice of $6\times6$ cells with these off-centre anions gives rises of 1.50 eV for the valence edge and 0.04 eV for the conduction edge. The two-level model slightly understates the valence shift because it assigns the same mixing to both edges.

## Partial replacement

Next, 36 of the 72 anions are replaced at random, with centred anions and 20% stronger Ta-N hopping. In ten such arrangements, diagonalization gives a valence rise between 1.29 and 1.38 eV, while the conduction edge does not move. An averaged anion level would rise by only 0.75 eV. The valence top instead becomes a nitrogen state, with a mean nitrogen weight of 0.99. These values depend on the small p-p hopping chosen: for $t=0.5$ eV the mean rise drops to about 1.04 eV and the nitrogen weight to about 0.84. The fixed conduction edge needs the same $E_d$ on every metal. If $E_d$ instead varies about its mean by 0.35 eV per nitrogen neighbour, the edge falls by 0.1 to 0.3 eV.

The rise must fall short of 1.5 eV. By the min-max principle, the valence top cannot exceed the highest pure-p energy. That energy could reach the nitrogen level plus $4t$ only for a state with equal weight on every anion and no weight on oxygen, which is impossible while any oxygen remains. Large nitrogen-rich regions can still bring the rise close to 1.5 eV, so the range above describes only the ten arrangements computed on this small lattice. On $16\times16$ cells the mean rise grows from about 1.35 to about 1.40 eV.

## Electrostatics and smaller corrections

The largest correction estimated here concerns the fixed d level. Nitrogen carries one more negative formal charge than oxygen. Place this extra charge 0.20 nm from a Ta ion and its compensating positive charge 0.35 nm away, with a rough electronic permittivity of 4.5. Using $e_0^2/(4\pi\varepsilon_0)=1.44$ eV nm, where $e_0$ is the elementary charge,

$$
|b|\simeq\frac{1.44}{4.5}\left(\frac1{0.20}-\frac1{0.35}\right)
=0.69\ \text{eV}.
$$

This is only a rough size for one extra charge. A bulk permittivity is not reliable at a bond length, and several nitrogen neighbours could make the shift larger. This arrangement raises $E_d$; a closer compensator could lower it. For the upward shift, the valence edge rises by 1.48 eV and the conduction edge by 0.70 eV, leaving a narrowing of 0.78 eV. For a downward shift of the same size, the valence edge rises by 1.42 eV and the conduction edge falls by 0.61 eV. The valence side still supplies 70% of the 2.03 eV narrowing, as expected from $a+b=0.81$ eV $>0$. A downward shift somewhat larger than $a=1.5$ eV would instead make the conduction side dominate.

Spin-orbit coupling matters much less. The three d orbitals of the t$_{2g}$ set, taken here as degenerate and far in energy from the other two d orbitals, behave as an $l=1$ shell with energy $-\xi\,\mathbf L\cdot\mathbf S$, in units where $\hbar=1$. For $j=3/2$, $\mathbf L\cdot\mathbf S=1/2$, so the lowest level shifts by $-\xi/2$. A rough $\xi=0.25$ eV gives $-0.125$ eV. Lowering the model's single d level by this amount in both materials changes the narrowing by only 0.007 eV. The thermal energy at 300 K is 0.026 eV, though this does not measure how lattice vibrations shift the bands.

## Beside real tantalum compounds

The parameters were chosen for the rough regime of Ta$_2$O$_5$ and TaON, with gaps near 4 and 2.5 eV. The model therefore does not predict the gap change; its result is the division between the edges for given shifts of the two levels. Per two Ta atoms, three O$^{2-}$ ions give way to two N$^{3-}$ ions, which preserves the d0 count but changes the structure. TaON also retains half its anions as oxygen, so $a$ is an effective edge parameter, not a measured difference between atomic levels. The fixed d level is also uncertain in real material: the estimate for one extra charge already moves the conduction edge by 0.6 to 0.7 eV. Measuring or calculating both edges against a common reference can settle how far each one moves. Reduced Ta ions, which put electrons into d states, lie outside the argument.
